\section*{Pressure Exponent of Electron Density with Singly and Doubly Ionized Oxygen Vacancies, part 2}

An oxide in equilibrium with O$_2$ at pressure $p$ and fixed temperature $T$ has oxygen vacancies as its donors. The problem is how the electron density $n$ depends on $p$. The densities of $V^+$ and $V^{2+}$ are $c_1$ and $c_2$; $V^0$ is the neutral vacancy. Densities are in cm$^{-3}$, energies in eV and pressures in Torr unless stated.

The assumptions are: (A1) equilibrium with ideal O$_2$ gas at fixed $T$; (A2) electrons, $V^+$ and $V^{2+}$ are the only charged species; (A3) vacancies are dilute and do not interact; (A4) electrons are nondegenerate; (A5) the interior is neutral.

With reference pressure $p_0$, $P=(p/p_0)^{-1/2}$. The free energy to remove an oxygen atom at $p_0$, leaving $V^0$, is $g_0$; $E_1$ and $E_2$ are the first and second ionization energies. $N_O$ is the oxygen-site density, $N_c$ the effective density of states of the conduction band, $\mu$ the Fermi level measured from the band edge, and $k$ Boltzmann's constant. The statistical weight of a vacancy of charge $z$ on a site varies as $Pe^{-z\mu/kT}$.

Mass action, with constants $K_1$ and $K_2$ at fixed $T$, reads
\begin{equation}
c_1n=K_1P,\qquad c_2n^2=K_2P.
\label{eq:mass}
\end{equation}
With neutrality, $n=c_1+2c_2$, it gives the cubic and the exponent:
\begin{equation}
n^3=P(K_1n+2K_2),\qquad m=-\frac{1}{2(3-f)},\qquad f=\frac{c_1}{n}.
\label{eq:recall}
\end{equation}
The theorem is
\begin{equation}
m=\frac{d\ln n}{d\ln p}=-\frac{1}{2(3-f)}.
\label{eq:theorem}
\end{equation}
As $p$ rises, $m$ goes from $-1/4$ to $-1/6$. The charge-weighted mean vacancy charge is $Z=(c_1+4c_2)/(c_1+2c_2)=2-f$.

Lemma 3: the two species carry equal charge, $c_1=2c_2$, at
\begin{align}
n^*&=\frac{2K_2}{K_1}=N_ce^{-E_2/kT},\label{eq:nstar}\\
p^*&=16p_0\left(\frac{N_O}{N_c}\right)^2
e^{(4E_2-2E_1-2g_0)/kT}.\label{eq:pstar}
\end{align}
There $P=P^*=n^{*2}/(2K_1)$ and $m=-1/5$, and the densities of $V^0$, $V^+$ and $V^{2+}$ have pressure exponents $-0.5$, $-0.3$ and $-0.1$.

\subsection{One curve for all parameters}

Let $x=n/n^*$. Substitute $n=xn^*$ and $2K_2=K_1n^*$ in the cubic:
\begin{equation}
n^{*3}x^3=PK_1n^*(1+x).
\end{equation}
Division by $n^{*3}(1+x)$ and use of $K_1/n^{*2}=1/(2P^*)$ give
\begin{equation}
\frac{x^3}{1+x}=\frac{P}{2P^*}.
\end{equation}
Because $p/p^*=(P^*/P)^2$,
\begin{equation}
\frac{p}{p^*}=\left(\frac{1+x}{2x^3}\right)^2,\qquad
f=\frac{x}{1+x}.
\label{eq:universal}
\end{equation}
Material and temperature enter through $n^*$ and $p^*$ alone.

The change is slow. An exponent of $-0.24$ requires $3-f=1/0.48$, or $f=11/12$ and $x=11$. Equation \eqref{eq:universal} then gives $p/p^*=[12/(2\cdot1331)]^2=2.0\times10^{-5}$. At the other end, an exponent 0.01 steeper than $-1/6$ occurs near $p/p^*=5.0\times10^3$. The two pressures are 8.4 decades apart.

The local curvature follows from the chain rule. From \eqref{eq:recall}, $dm/df=-1/[2(3-f)^2]$. From \eqref{eq:universal}, $df/d\ln x=x/(1+x)^2=f(1-f)$. Finally, $d\ln x/d\ln p=m$. The product is
\begin{equation}
\frac{dm}{d\ln p}=\frac{f(1-f)}{4(3-f)^3}.
\label{eq:curve}
\end{equation}
At $f=1/2$ this is $(1/4)/(4\cdot125/8)=1/250$. Multiplication by $\ln10$ gives 0.0092 per decade. The value $-1/5$ is thus a point on a gently curved line, not a plateau.

\subsection{Worked example: a hot film like reduced titanium dioxide}

Take $T=1100$ K, so that $kT=0.09479$ eV. The effective mass is three free-electron masses, and $N_O=6.4\times10^{22}$ cm$^{-3}$. The energies are $g_0=2.5$ eV at $p_0=760$ Torr, $E_1=0.1$ eV and $E_2=0.5$ eV. The band density is $N_c=9.16\times10^{20}$ cm$^{-3}$. Lemma 3 gives
\begin{equation}
n^*=9.16\times10^{20}\,e^{-0.5/0.09479}
=4.7\times10^{18}\ \text{cm}^{-3}.
\end{equation}
The ratio $N_O/N_c$ is 69.9, and the energy in the exponent of \eqref{eq:pstar} is $2.0-0.2-5.0=-3.2$ eV. Hence
\begin{equation}
p^*=16(760)(69.9)^2e^{-3.2/0.09479}
=1.3\times10^{-7}\ \text{Torr},
\end{equation}
or $1.7\times10^{-5}$ Pa. At this pressure $c_1=2.34\times10^{18}$ cm$^{-3}$ and $c_2=1.17\times10^{18}$ cm$^{-3}$, so each species supplies half of $n^*$. The exponent is $-0.2000$. It is $-0.2097$ one decade below $p^*$ and $-0.1915$ one decade above. At 760 Torr, $V^+$ carries 2\% of the charge and the exponent is $-0.168$.

As a test of the theorem, neutrality was solved for the Fermi level directly from the site weights, and $\ln n$ was differentiated numerically. At thirteen pressures from $10^{-12}p^*$ to $10^{12}p^*$ the slope agreed with \eqref{eq:theorem} within $10^{-6}$. The outer part of this range tests the equations, not the material. Further values are in the numerical output.

The position of the crossover is much less certain than its shape. With the other inputs fixed, adding 0.1 eV to $E_2$ multiplies $p^*$ by $e^{0.4/0.09479}=68$. Adding 0.1 eV to $g_0$ multiplies it by 0.12.

\subsection{Background charge}

Let fixed, fully ionized acceptors have density $N_A$. Neutrality becomes $Q=n+N_A$, where $Q=c_1+2c_2$. Since $d\ln c_1=d\ln P-d\ln n$ and $d\ln c_2=d\ln P-2\,d\ln n$,
\begin{equation}
dQ=Q\,d\ln P-(c_1+4c_2)\,d\ln n.
\end{equation}
As $N_A$ is constant, $dQ=dn=n\,d\ln n$. Solving for $d\ln n$ and using $d\ln P=-\tfrac12d\ln p$ gives
\begin{equation}
m=-\frac{c_1+2c_2}{2(n+c_1+4c_2)}.
\label{eq:acceptor}
\end{equation}
If $n\ll N_A$ and $n\ll n^*$, nearly all the donor charge is on $V^{2+}$ and is pinned by the acceptors. Then $m\to-2c_2/(8c_2)=-1/4$. An exponent of $-1/4$ at high pressure can therefore come from doubly ionized vacancies. For $N_A=10^{19}$ cm$^{-3}$ at 760 Torr, the model gives $-0.250$.

With $10^{17}$ cm$^{-3}$ of acceptors the exponent at $p^*$ is $-0.2015$. At 760 Torr, where $n$ would be $8.8\times10^{16}$ cm$^{-3}$ without them, it changes from $-0.168$ to $-0.210$. Fixed donors of density $N_D$ replace $N_A$ by $-N_D$, and \eqref{eq:acceptor} still holds. When they supply nearly all the electrons, $m$ tends to zero.

\subsection{Degenerate electrons}

When A4 fails, let $\eta=\mu/kT$ and $\chi=d\ln n/d\eta$. The vacancy weights still vary as $Pe^{-z\eta}$, so neutrality without background charge gives
\begin{equation}
dn=n\,d\ln P-(c_1+4c_2)\,d\eta.
\end{equation}
Divide by $n$, note that $(c_1+4c_2)/n=Z$, and put $d\eta=d\ln n/\chi$. Then $(1+Z/\chi)\,d\ln n=d\ln P$ and
\begin{equation}
m=-\frac{\chi}{2(\chi+Z)}.
\end{equation}
For a Fermi occupation $F$, $dF/d\eta=F(1-F)<F$. Hence $\chi<1$, and at the same $Z$ the exponent is weaker than in the theorem.

Without interactions between the charges, the low-pressure limit $-1/4$ is thus approached closely only if there is a range with $n^*\ll n\ll N_c$, which requires $E_2\gg kT$. In the example $n^*/N_c$ is about 0.005. With Fermi statistics as the sole correction, the steepest exponent found is $-0.240$, near $10^{-13}$ Torr and $n=1.1\times10^{20}$ cm$^{-3}$. At still lower pressure it weakens. At $p^*$ the correction is only 0.0002.

\subsection{Screening and smaller effects}

Charged defects attract a screening cloud. In the Debye--Hückel limit this lowers the energy of a charge $ze$ by $z^2AkT$, where
\begin{equation}
A=\frac{\ell}{2\lambda},\quad
\ell=\frac{e^2}{4\pi\epsilon_0\epsilon_rkT},\quad
\lambda^{-2}=4\pi\ell(n+c_1+4c_2).
\end{equation}
Both the vacancy and its $z$ electrons are stabilized, so $c_zn^z$ gains a factor $e^{(z^2+z)A}$. This is $e^{2A}$ for $V^+$ and $e^{6A}$ for $V^{2+}$. With $\epsilon_r=60$ the screening length $\lambda$ at $p^*$ is 5.1 nm and $A$ is about 0.025. The density rises by 4\%, and the exponent becomes $-0.2025$. The effect grows at lower pressure, where there are more charges. Near $10^{-13}$ Torr $A$ is about 0.11, and Fermi statistics and screening together give an exponent of about $-0.252$, slightly beyond the ideal limit $-1/4$. The limiting law is only a rough guide there, because the screening length, about 1.1 nm, is shorter than the thermal wavelength of the electrons, about 1.3 nm.

At fixed densities and temperature, $A\propto\epsilon_r^{-3/2}$. A permittivity of 12 would raise $A$ by $5^{3/2}\approx11$, to about 0.27, and $e^{6A}$ would be about 5. The limiting law is then unreliable, and A3 fails through interaction although few sites are vacant.

Holes across a gap of 2.5 eV and the exclusion of occupied vacancy sites each change the exponent at $p^*$ by about $10^{-5}$ or less. With Fermi statistics, screening, holes, site exclusion and $10^{17}$ cm$^{-3}$ of acceptors together, it is $-0.204$, and $n$ is 3\% above $n^*$.

\subsection{What a measured slope can show}

In a dioxide MO$_2$, a cation interstitial of charge $z$ can form when one formula unit is dissolved and its oxygen leaves as O$_2$. If its density is $c_i$, mass action gives $c_in^z\propto p^{-1}$. If these are the only donors, $n=zc_i$, so
\begin{equation}
n^{z+1}\propto p^{-1},\qquad m=-\frac{1}{z+1}.
\end{equation}
Charge 4 gives $-1/5$, and charge 3 gives $-1/4$. A slope of $-1/5$ at one pressure therefore does not identify mixed vacancies.

The curvature can separate these two ideal cases. Without interactions between the charges, a single interstitial species gives a straight line. Mixed vacancies change their slope by 0.018 between $p^*/10$ and $10p^*$. A measurement must resolve that change, with mobility constant and background charge negligible. Screening makes the distinction harder. At 1100 K, with $\epsilon_r=60$ and an electron density near $n^*$, the Debye--H\"uckel law also bends the line of an interstitial of charge 3 or 4: its slope at $n^*$ becomes $-0.262$ or $-0.215$, and it changes by about 0.008 over two decades of pressure centred there, in the same direction as for mixed vacancies, whose change with the same screening is 0.019. Some curvature alone is therefore not proof of mixed vacancies; its size must be compared with a model that includes screening.

\subsection{Cooling to room temperature}

The theorem describes the hot film. Suppose that a film equilibrated at $p^*$ is cooled to 300 K so fast that its total vacancy density $C$ stays fixed, while electrons redistribute among the levels. The three charge states add to $C=3.53\times10^{18}$ cm$^{-3}$. Weighting the exponents $-0.5$, $-0.3$ and $-0.1$ of $V^0$, $V^+$ and $V^{2+}$ by their densities gives $d\ln C/d\ln p=-0.235$.

At 300 K the second level is too deep to ionize appreciably. Thus $n=c_1$, and the neutral density is $C-n$. Mass action between them reads $n^2/(C-n)=\text{constant}$. Its logarithmic derivative is
\begin{equation}
2\,d\ln n-\frac{C\,d\ln C-n\,d\ln n}{C-n}=0.
\end{equation}
Multiplying by $C-n$ and collecting terms gives
\begin{equation}
\frac{d\ln n}{d\ln C}=\frac{C}{2C-n}.
\end{equation}
The computed density is $n=2.44\times10^{18}$ cm$^{-3}$, so this factor is 0.76. The exponent with respect to the pressure of preparation is $0.76(-0.235)=-0.179$, in place of $-0.200$.

This estimate keeps $E_1$ and $E_2$ at their hot values and omits screening. It is sensitive to both choices. If $E_1$ at 300 K is 0.05 or 0.15 eV instead of 0.1 eV, the exponent is $-0.217$ or $-0.144$. Screening with $\epsilon_r=60$ and $E_1=0.1$ eV gives about $-0.189$.

\subsection{The model and a real film}

Heavy electrons and a large permittivity are appropriate to titanium dioxide. The mass and permittivity used here are rough, and $g_0$, $E_1$ and $E_2$ are round model values, not measurements. The computed $p^*$ is therefore no prediction for a particular film. Oxygen pressures this low can be set by a buffered gas mixture such as CO and CO$_2$. Reduced titanium dioxide can also contain titanium interstitials, which break A2, and strong reduction produces other oxide phases, which ends the use of the model. Electrons that distort the lattice around themselves may have a mobility and a density of states different from those of a simple band. Slow oxygen exchange breaks A1. Acceptor impurities also break A2: at 760 Torr, $10^{17}$ cm$^{-3}$ of them moves the model exponent from $-0.168$ to $-0.210$, half of the whole interval between $-1/6$ and $-1/4$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
T = 1100 K, kT = 0.09479 eV, mass = 3.0 m_e
g0 = 2.5 eV at 760 Torr, E1 = 0.1 eV, E2 = 0.5 eV
N_O = 6.40e+22 cm^-3, Nc = 9.1551e+20 cm^-3
permittivity = 60, gap = 2.5 eV, acceptors = 1.0e+17 cm^-3
K1 = 1.4344e+32 cm^-6, K2 = 3.3612e+50 cm^-9
n* = 4.6865e+18 cm^-3
p* = 1.2966e-07 Torr = 1.7286e-05 Pa
at p*: V0 = 1.722e+16, V+ = 2.343e+18, V2+ = 1.172e+18 cm^-3
at p*: vacant site fraction = 5.52e-05
exponent at p* (equal charge) = -0.20000
exponent at equal number = -0.18750
pressure of equal number = 4.668e-06 Torr
p (Torr), n, V+, V2+ (cm^-3), f, exponent:
1.00e-12 6.511e+19 6.074e+19 2.186e+18 0.9329 -0.2419
1.00e-09 1.304e+19 9.591e+18 1.724e+18 0.7356 -0.2208
1.00e-07 4.937e+18 2.533e+18 1.202e+18 0.5130 -0.2010
1.00e-05 2.033e+18 6.151e+17 7.090e+17 0.3026 -0.1854
1.00e-03 8.866e+17 1.410e+17 3.728e+17 0.1591 -0.1760
1.00e+00 2.696e+17 1.467e+16 1.275e+17 0.0544 -0.1697
7.60e+02 8.815e+16 1.627e+15 4.326e+16 0.0185 -0.1677
exponent -0.2400 at 2.635e-12 Torr
exponent -0.1767 at 6.422e-04 Torr
width between these = 8.39 decades
dm/dln p at p* = 0.00400
dm per decade at p* = 0.00921
exponent at p*/10 = -0.2097, at 10 p* = -0.1915
p* factor for E2 + 0.1 eV = 68.0
p* factor for g0 + 0.1 eV = 0.1212
interstitial exponents: z=3 -0.2500, z=4 -0.2000
neglected effect: exponent at p*, n/n*, exponent at 760 Torr
Fermi statistics: -0.19980 0.9989 -0.16769
screening: -0.20251 1.0410 -0.16830
holes: -0.20000 1.0000 -0.16766
site exclusion: -0.19999 1.0000 -0.16770
acceptors: -0.20153 0.9915 -0.21025
all five: -0.20373 1.0317 -0.21045
Debye length at p* = 5.06 nm
760 Torr, acceptors 1e19 cm^-3: exponent = -0.2501
steepest exponent, Fermi statistics = -0.2400
  at p = 1.2e-13 Torr, n = 1.06e+20 cm^-3
quenched from p* to 300 K: n = 2.440e+18 cm^-3
quenched exponent at p* = -0.1792
\end{verbatim}
